**Dipolar stiffness and mode counting for a bent 180 degree wall**

The program tests the stiffness $K=\gamma q^2+8\pi P^2q_z^2/\sqrt{\varepsilon_a(\varepsilon_aq_y^2+\varepsilon_cq_z^2)}$ (written in atomic units; the program works in eV and Å), where $P$ is the polarization, $\gamma$ the local stiffness, and $\varepsilon_a,\varepsilon_c$ the dielectric constants across and along the polar axis $z$. It asserts agreement of the dipolar term with explicit minimization over the induced polarization, a real-space dipole integral, and the Coulomb energy of a sinusoidally bent wall. A finite-difference Poisson solution tests the screened form. Mode counts from the full stiffness give an effective dimension of 2.500 without screening and 2.000 far beyond the screening length. Quadrature also confirms the formulas for the thermal roughness from waves with $q<1/L$ and for the random-force roughness from waves with $q>1/L$, which grows as $L^{3/2}$ for the dipolar wall and as $L^2$ for the local wall. Here $L$ is an inverse wave number, not the length of a segment. The dipolar roughness integrals apply to a wall whose length along $z$ grows at least as $L^{3/2}$. In a square wall the charge-free bends with $q_z=0$ add a constant to the thermal roughness and restore the power 2 for random forces. For the model parameters used, the Larkin length, the value of $L$ at which the random-force displacement reaches the disorder correlation length, is about 1010 Å for the dipolar wall and 112 Å for the local wall.

## Numerical check

```python
"""
Result under test: in a continuum without lattice pinning, a single, nearly
flat 180 degree wall x = u(y,z) between domains +P and -P of equal spontaneous
strain (polar axis z) has the bending stiffness per mode
  K(q) = g q^2 + 8 pi C P^2 qz^2 / sqrt(ea (ea (qy^2 + 1/lam^2) + ec qz^2)),
with E = (1/2) int d^2q/(2 pi)^2 K |u_q|^2. Without screening its soft modes
count as those of a local wall of dimension 5/2; with screening, as 2 at
wavelengths far beyond lam.
g: local stiffness; C: e^2/(4 pi eps0) (1 in atomic units); P: polarization;
ea, ec: dielectric constants across and along z; lam: screening length.
Energies are in eV, lengths in angstrom, charges in e.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import solve_banded
from scipy.optimize import brentq
from scipy.special import beta

hartree = const.physical_constants["Hartree energy in eV"][0]
bohr = const.physical_constants["Bohr radius"][0] * 1e10
C = hartree * bohr
pi = np.pi

# Round model parameters
P = 0.02
g = 0.001
ea, ec = 50.0, 20.0
wall_width = 5.0
q_max = 1 / wall_width
temperature = 300.0
kT = const.k / const.e * temperature
disorder = 1e-7
xi = 10.0
lam = 1e5


def dipolar(qy, qz, pol=P, inv_lam=0.0, e_a=ea, e_c=ec):
    root = np.sqrt(e_a * (e_a * (qy**2 + inv_lam**2) + e_c * qz**2))
    return 8 * pi * C * pol**2 * qz**2 / root


def stiffness(qy, qz, pol=P, inv_lam=0.0):
    return g * (qy**2 + qz**2) + dipolar(qy, qz, pol, inv_lam)


A = 8 * pi * C * P**2 / ea
ell = g / A
A_au = A * bohr**3 / hartree
assert np.isclose(A_au, 8 * pi * (P * bohr**2)**2 / ea, rtol=1e-9)

# Kernel from explicit minimization over the induced polarization
chi = (np.array([ea, ea, ec]) - 1) / (4 * pi * C)


def relaxed_energy(kx, qy, qz):
    k = np.array([kx, qy, qz])
    rho = 2 * P * qz
    field = 4 * pi * C / (k @ k)
    hessian = field * np.outer(k, k) + np.diag(1 / chi)
    p = np.linalg.solve(hessian, field * rho * k)
    return 0.5 * field * (rho - k @ p)**2 + 0.5 * np.sum(p**2 / chi)


kernel_error = 0.0
for qy, qz in [(0.03, 0.02), (0.01, 0.05), (0.0, 0.04)]:
    q = np.hypot(qy, qz)
    # kx = q tan(t) maps the infinite line to a finite interval
    val = quad(lambda t: relaxed_energy(q * np.tan(t), qy, qz)
               * q / np.cos(t)**2, -pi / 2, pi / 2, epsabs=0,
               epsrel=1e-9)[0]
    direct = 2 * val / (2 * pi)
    kernel_error = max(kernel_error, abs(direct / dipolar(qy, qz) - 1))
assert kernel_error < 1e-6

# Real-space dipole coupling, isotropic dielectric constant
radial = (quad(lambda t: 2 * np.sin(t / 2)**2 / t**2, 0, 1)[0] + 1
          - quad(lambda t: t**-2, 1, np.inf, weight="cos", wvar=1)[0])
angle = np.arange(200000) * 2 * pi / 200000
for qy, qz in [(0.03, 0.02), (0.0, 0.04), (0.04, 0.0)]:
    projection = np.abs(qz * np.cos(angle) + qy * np.sin(angle))
    angular = 2 * pi * np.mean((1 - 3 * np.cos(angle)**2) * projection)
    real_space = -4 * C * P**2 / ea * radial * angular
    expected = dipolar(qy, qz, e_c=ea)
    scale = dipolar(0.0, 0.04, e_c=ea)
    assert abs(real_space - expected) < 1e-6 * scale


# Coulomb energy of the charge on a wall bent by a finite sine wave
def bent_energy(aq, qy, qz, n):
    q = np.hypot(qy, qz)
    eq = (ea * qy**2 + ec * qz**2) / q**2
    s = np.arange(n) * 2 * pi / n
    t = s + pi / n
    height_s, height_t = aq * np.cos(s), aq * np.cos(t)
    charge_s = 2 * P * aq * np.sin(s) * qz / q
    charge_t = 2 * P * aq * np.sin(t) * qz / q
    dx = np.sqrt(eq / ea) * (height_s[:, None] - height_t[None, :])
    ds = s[:, None] - t[None, :]
    green = -C * np.log(2 * np.cosh(dx) - 2 * np.cos(ds))
    green /= np.sqrt(ea * eq)
    step = 2 * pi / (n * q)
    return 0.5 * step**2 * (charge_s @ green @ charge_t) * q / (2 * pi)


def bent_ratio(aq, qy, qz):
    # The offset grids leave an error linear in the step, removed here
    energy = 2 * bent_energy(aq, qy, qz, 800) - bent_energy(aq, qy, qz, 400)
    amplitude = aq / np.hypot(qy, qz)
    return energy / (0.25 * dipolar(qy, qz) * amplitude**2)


for qy, qz in [(0.03, 0.02), (0.0, 0.04)]:
    assert abs(bent_ratio(0.02, qy, qz) - 1) < 1e-3
ratio_01 = bent_ratio(0.1, 0.0, 0.04)
ratio_05 = bent_ratio(0.5, 0.0, 0.04)
order = np.log((1 - bent_ratio(0.2, 0.0, 0.04)) / (1 - ratio_01)) / np.log(2)
assert abs(order - 2) < 0.1

# Screened kernel from a finite-difference Poisson equation
for qy, qz, inv in [(0.01, 0.02, 0.03), (0.02, 0.01, 0.005)]:
    mass = ea * (qy**2 + inv**2) + ec * qz**2
    decay = np.sqrt(ea / mass)
    n, h = 4001, 0.01 * decay
    band = np.zeros((3, n))
    band[0, 1:] = band[2, :-1] = -ea / h**2
    band[1] = 2 * ea / h**2 + mass
    source = np.zeros(n)
    source[n // 2] = 4 * pi * C * 2 * P * qz / h
    potential = solve_banded((1, 1), band, source)[n // 2]
    assert np.isclose(2 * P * qz * potential,
                      dipolar(qy, qz, inv_lam=inv), rtol=1e-4)

# Anisotropic scaling of the full kernel
Ly = 1000.0
Lz = Ly**1.5 / np.sqrt(ell)
K_balanced = stiffness(1 / Ly, 1 / Lz)
assert abs(K_balanced / (2 * g / Ly**2) - 1) < 1e-3
K_scaled = stiffness(1 / (16 * Ly), 1 / (64 * Lz))
assert abs(K_balanced / K_scaled / 256 - 1) < 1e-3

# Quadrature in the logarithm of the angle from the y axis
nodes, weights = np.polynomial.legendre.leggauss(300)


def log_grid(low, high):
    half = 0.5 * np.log(high / low)
    x = np.exp(0.5 * np.log(high * low) + half * nodes)
    return x, half * weights * x


delta, w_delta = log_grid(1e-12, pi / 2)


def mode_count(limit, pol=P, inv_lam=0.0):
    low = np.full_like(delta, np.log(1e-20))
    high = np.full_like(delta, np.log(1e3))
    for _ in range(80):
        mid = 0.5 * (low + high)
        q = np.exp(mid)
        below = stiffness(q * np.cos(delta), q * np.sin(delta),
                          pol, inv_lam) < limit
        low = np.where(below, mid, low)
        high = np.where(below, high, mid)
    return 4 * np.sum(w_delta * 0.5 * np.exp(2 * low)) / (4 * pi**2)


def dimension(q, pol=P, inv_lam=0.0):
    limit = g * q**2
    ratio = (mode_count(2 * limit, pol, inv_lam)
             / mode_count(limit, pol, inv_lam))
    return 2 * np.log(ratio) / np.log(2)


limit = g * 1e-8
count_formula = (2 * beta(0.75, 1.5) * limit**1.25
                 / (4 * pi**2 * np.sqrt(A) * g**0.75))
count_full = mode_count(limit)
assert abs(count_full / count_formula - 1) < 1e-3
D_local = dimension(1e-4, pol=0.0)
D_dipolar = dimension(1e-4)
D_inside = dimension(1e-3, inv_lam=1 / lam)
D_beyond = dimension(1e-8, inv_lam=1 / lam)
assert abs(D_local - 2) < 1e-3
assert abs(D_dipolar - 2.5) < 1e-3
assert abs(D_inside - 2.5) < 0.01
assert abs(D_beyond - 2) < 1e-3


def mode_sum(power, q_low, q_high, pol=P):
    q, w_q = log_grid(q_low, q_high)
    K = stiffness(q[:, None] * np.cos(delta), q[:, None] * np.sin(delta), pol)
    return 4 * np.sum((w_q * q)[:, None] * w_delta / K**power) / (4 * pi**2)


# Thermal roughness: convergence at small q, and the local logarithm
u2_inf = kT * mode_sum(1, 1e-14, q_max)
missing = kT * mode_sum(1, 1e-14, 1e-4)
missing_formula = kT * np.sqrt(1e-4 / (g * A)) / pi
assert abs(missing / missing_formula - 1) < 1e-3
u2_dip = [kT * mode_sum(1, 1 / L, q_max) for L in (1e3, 1e4)]
u2_loc = [kT * mode_sum(1, 1 / L, q_max, 0.0) for L in (1e3, 1e4)]
assert np.isclose(u2_loc[1] - u2_loc[0], kT * np.log(10) / (2 * pi * g),
                  rtol=1e-6)


# Random-force roughness and Larkin lengths
def random_u2(L, pol=P):
    return disorder * mode_sum(2, 1 / L, q_max, pol)


power_dip = np.log(random_u2(2e4) / random_u2(1e4)) / np.log(2)
power_loc = np.log(random_u2(2e4, 0.0) / random_u2(1e4, 0.0)) / np.log(2)
assert abs(power_dip - 1.5) < 2e-3 and abs(power_loc - 2) < 2e-3


def larkin(pol):
    return np.exp(brentq(lambda s: np.log(random_u2(np.exp(s), pol) / xi**2),
                         np.log(10.0), np.log(1e6)))


Lc_dip, Lc_loc = larkin(P), larkin(0.0)
Lc_dip_formula = (6 * pi * xi**2 * g**1.5 * np.sqrt(A) / disorder)**(2 / 3)
Lc_loc_formula = np.sqrt(4 * pi * xi**2 * g**2 / disorder)
assert abs(Lc_dip / Lc_dip_formula - 1) < 0.01
assert abs(Lc_loc / Lc_loc_formula - 1) < 0.01
Lc_z = Lc_dip_formula**1.5 / np.sqrt(ell)

print(f"polarization P = {P:.3f} e/angstrom^2")
print(f"local stiffness gamma = {g:.4f} eV/angstrom^2")
print(f"dielectric constants: across {ea:.0f}, along {ec:.0f} (no unit)")
print(f"wall width, inverse of largest q = {wall_width:.1f} angstrom")
print(f"Coulomb constant e^2/(4 pi eps0) = {C:.4f} eV angstrom")
print(f"dipolar coefficient A = {A:.4e} eV/angstrom^3")
print(f"dipolar coefficient A = {A_au:.4e} hartree/bohr^3")
print(f"crossover length gamma/A = {ell:.4f} angstrom")
print(f"largest relative kernel error = {kernel_error:.1e} (no unit)")
print(f"bent/flat charge energy, linear dielectric, a*q=0.1: {ratio_01:.5f}")
print(f"bent/flat charge energy, linear dielectric, a*q=0.5: {ratio_05:.5f}")
print(f"order of the amplitude correction = {order:.3f} (no unit)")
print(f"balanced mode: inverse q_y = {Ly:.0f} angstrom")
print(f"balanced mode: inverse q_z = {Lz:.4e} angstrom")
print(f"balanced mode: q_y/q_z = {Lz / Ly:.2f} (no unit)")
print(f"mode-count stiffness limit = {limit:.1e} eV/angstrom^4")
print(f"mode count, full kernel = {count_full:.5e} angstrom^-2")
print(f"mode count, formula = {count_formula:.5e} angstrom^-2")
print(f"effective dimension, local wall = {D_local:.4f}")
print(f"effective dimension, dipolar wall = {D_dipolar:.4f}")
print(f"screening length = {lam:.1e} angstrom")
print(f"effective dimension, screened, q=1e-3/angstrom: {D_inside:.4f}")
print(f"effective dimension, screened, q=1e-8/angstrom: {D_beyond:.4f}")
print(f"temperature = {temperature:.0f} K")
print(f"thermal energy = {kT:.5f} eV")
for L, dip, loc in zip((1e3, 1e4), u2_dip, u2_loc):
    print(f"thermal <u^2>, L={L:.0f} angstrom, dipolar: {dip:.4f} angstrom^2")
    print(f"thermal <u^2>, L={L:.0f} angstrom, local: {loc:.3f} angstrom^2")
print(f"thermal <u^2>, dipolar integral, all q = {u2_inf:.4f} angstrom^2")
print(f"thermal rms, dipolar integral, all q = {np.sqrt(u2_inf):.3f} angstrom")
print(f"missing <u^2> at L=10000 angstrom, full: {missing:.5f} angstrom^2")
print(f"missing <u^2>, formula = {missing_formula:.5f} angstrom^2")
print(f"random-force strength Delta = {disorder:.1e} eV^2/angstrom^4")
print(f"disorder correlation length xi = {xi:.0f} angstrom")
print(f"random-force <u^2> power of L, dipolar = {power_dip:.4f}")
print(f"random-force <u^2> power of L, local = {power_loc:.4f}")
print(f"Larkin length, dipolar, full kernel = {Lc_dip:.1f} angstrom")
print(f"Larkin length, dipolar, formula = {Lc_dip_formula:.1f} angstrom")
print(f"Larkin length, dipolar, formula = {Lc_dip_formula / bohr:.1f} bohr")
print(f"Larkin length, local, full kernel = {Lc_loc:.1f} angstrom")
print(f"Larkin length, local, formula = {Lc_loc_formula:.1f} angstrom")
print(f"dipolar Larkin scale along z, inverse q_z = {Lc_z:.4e} angstrom")
print("all tests passed")
```

Printed output:

```
polarization P = 0.020 e/angstrom^2
local stiffness gamma = 0.0010 eV/angstrom^2
dielectric constants: across 50, along 20 (no unit)
wall width, inverse of largest q = 5.0 angstrom
Coulomb constant e^2/(4 pi eps0) = 14.3996 eV angstrom
dipolar coefficient A = 2.8952e-03 eV/angstrom^3
dipolar coefficient A = 1.5766e-05 hartree/bohr^3
crossover length gamma/A = 0.3454 angstrom
largest relative kernel error = 2.2e-16 (no unit)
bent/flat charge energy, linear dielectric, a*q=0.1: 0.99900
bent/flat charge energy, linear dielectric, a*q=0.5: 0.97608
order of the amplitude correction = 1.992 (no unit)
balanced mode: inverse q_y = 1000 angstrom
balanced mode: inverse q_z = 5.3807e+04 angstrom
balanced mode: q_y/q_z = 53.81 (no unit)
mode-count stiffness limit = 1.0e-11 eV/angstrom^4
mode count, full kernel = 2.85383e-12 angstrom^-2
mode count, formula = 2.85382e-12 angstrom^-2
effective dimension, local wall = 2.0000
effective dimension, dipolar wall = 2.5000
screening length = 1.0e+05 angstrom
effective dimension, screened, q=1e-3/angstrom: 2.4981
effective dimension, screened, q=1e-8/angstrom: 2.0000
temperature = 300 K
thermal energy = 0.02585 eV
thermal <u^2>, L=1000 angstrom, dipolar: 1.9141 angstrom^2
thermal <u^2>, L=1000 angstrom, local: 21.800 angstrom^2
thermal <u^2>, L=10000 angstrom, dipolar: 2.0183 angstrom^2
thermal <u^2>, L=10000 angstrom, local: 31.274 angstrom^2
thermal <u^2>, dipolar integral, all q = 2.0666 angstrom^2
thermal rms, dipolar integral, all q = 1.438 angstrom
missing <u^2> at L=10000 angstrom, full: 0.04831 angstrom^2
missing <u^2>, formula = 0.04836 angstrom^2
random-force strength Delta = 1.0e-07 eV^2/angstrom^4
disorder correlation length xi = 10 angstrom
random-force <u^2> power of L, dipolar = 1.5000
random-force <u^2> power of L, local = 2.0000
Larkin length, dipolar, full kernel = 1009.7 angstrom
Larkin length, dipolar, formula = 1009.5 angstrom
Larkin length, dipolar, formula = 1907.6 bohr
Larkin length, local, full kernel = 112.2 angstrom
Larkin length, local, formula = 112.1 angstrom
dipolar Larkin scale along z, inverse q_z = 5.4574e+04 angstrom
all tests passed
```
